\section*{Gaussian Bound on the Strong-Coupling Fröhlich Polaron Energy}

\section{The Gaussian estimate at strong coupling}

An electron in a polar crystal lowers its energy by polarising the lattice. If it is described as an extended wave whose phonon cloud follows it, its energy is bounded by $-\alpha\hbar\omega$, with $\alpha$ the Fröhlich coupling constant and $\hbar\omega$ the phonon energy. At strong coupling this estimate fails badly. For $\alpha=20$ it gives a binding of $20\,\hbar\omega$, whereas an electron localised in its own polarisation well is bound by at least $\alpha^2/(3\pi)=42\,\hbar\omega$. The extended description also says nothing about the size of such a well, which must be large compared with the lattice cell if the lattice is to be treated as a continuum. A Gaussian trial function supplies both the energy and the radius.

\subsection{Model and conventions}

One electron of isotropic mass $m$ couples to one dispersionless longitudinal optical (LO) branch in a continuous medium. Energies are in units of $\hbar\omega$ and lengths in units of $l=(\hbar/m\omega)^{1/2}$. The zero of energy is the band edge, with the phonon zero-point energy removed. The Hamiltonian is
\begin{equation}
H=\tfrac12 p^2+\sum_{\mathbf k}a_{\mathbf k}^\dagger a_{\mathbf k}
+\sum_{\mathbf k}\left(V_k a_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}+\text{h.c.}\right),
\qquad |V_k|^2=\frac{2\sqrt2\,\pi\alpha}{\Omega k^2},
\label{eq:H}
\end{equation}
where $\Omega$ is the volume. In SI units
\begin{equation}
\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar\kappa}\sqrt{\frac{m}{2\hbar\omega}},
\qquad \frac1\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\label{eq:alpha}
\end{equation}
The difference of inverse dielectric constants appears because the electronic polarisation, contained in $\varepsilon_\infty$, already belongs to the band electron. Only the lattice part is left to the phonons.

\subsection{From the Hamiltonian to the functional}

Take a product of a normalised electron function $\psi(\mathbf r)$ and a phonon state. With $\rho=|\psi|^2$ and $\rho_{\mathbf k}=\int\rho\,e^{i\mathbf k\cdot\mathbf r}d^3r$, averaging \eqref{eq:H} over the electron leaves, for each mode, an oscillator under a constant force $g=V_k\rho_{\mathbf k}$:
\begin{equation}
a^\dagger a+ga+g^*a^\dagger=(a^\dagger+g)(a+g^*)-|g|^2 .
\label{eq:square}
\end{equation}
The first term on the right is an operator times its adjoint, so it cannot be negative. It vanishes in the coherent state with $a|\,\rangle=-g^*|\,\rangle$. The lowest phonon energy is therefore $-\sum_{\mathbf k}|V_k|^2|\rho_{\mathbf k}|^2$.

Replace the sum by $\Omega\int d^3k/(2\pi)^3$. Since $2\sqrt2\,\pi=4\pi/\sqrt2$, and $4\pi/k^2$ is the Fourier transform of $1/r$,
\begin{equation}
\sum_{\mathbf k}|V_k|^2|\rho_{\mathbf k}|^2
=\frac{\alpha}{\sqrt2}\int\!\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}|\rho_{\mathbf k}|^2
=\frac{\alpha}{\sqrt2}\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.
\label{eq:W}
\end{equation}
Call this gain $W$ and the kinetic energy $T$. The functional is
\begin{equation}
E[\psi]=T-W=\frac12\int|\nabla\psi|^2d^3r
-\frac{\alpha}{\sqrt2}\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.
\label{eq:E}
\end{equation}

The prefactor has a direct electrostatic meaning. The classical lattice energy of a charge cloud is $-(e^2/8\pi\varepsilon_0\kappa)\iint\rho\rho'/|\mathbf r-\mathbf r'|$. Dividing its coefficient by $\hbar\omega l$ gives
\begin{equation}
\frac{e^2}{8\pi\varepsilon_0\kappa\,\hbar\omega}\sqrt{\frac{m\omega}{\hbar}}
=\frac{e^2}{8\pi\varepsilon_0\hbar\kappa}\sqrt{\frac{m}{\hbar\omega}}
=\frac{\alpha}{\sqrt2},
\end{equation}
in agreement with \eqref{eq:W}. The electron's interaction with the polarisation is $-2W$, and creating the polarisation costs $+W$.

Since the product is an allowed state of $H$, every value of \eqref{eq:E} is an upper bound to the ground-state energy of \eqref{eq:H}, whatever the value of $\alpha$.

\subsection{The Gaussian}

Choose
\begin{equation}
\psi(\mathbf r)=\left(\frac{\lambda^2}{\pi}\right)^{3/4}e^{-\lambda^2r^2/2}.
\label{eq:gauss}
\end{equation}
The density $\rho\propto e^{-\lambda^2r^2}$ has variance $1/(2\lambda^2)$ along each axis, so $\langle r^2\rangle=3/(2\lambda^2)$. With $\nabla\psi=-\lambda^2\mathbf r\,\psi$, the kinetic energy is
\begin{equation}
T=\tfrac12\lambda^4\langle r^2\rangle=\tfrac34\lambda^2 .
\label{eq:T}
\end{equation}
The Fourier transform is $\rho_k=e^{-k^2/4\lambda^2}$. For a spherical density the angular integral gives $4\pi$, and the sum in \eqref{eq:W} becomes
\begin{equation}
W=\frac{4\pi}{(2\pi)^3}\,2\sqrt2\,\pi\alpha\int_0^\infty\!\rho_k^2\,dk
=\frac{\sqrt2\,\alpha}{\pi}\int_0^\infty\!e^{-k^2/2\lambda^2}dk
=\frac{\sqrt2\,\alpha}{\pi}\,\lambda\sqrt{\frac{\pi}{2}}
=\frac{\alpha\lambda}{\sqrt\pi}.
\label{eq:Wg}
\end{equation}
Hence
\begin{equation}
E(\lambda)=\frac34\lambda^2-\frac{\alpha\lambda}{\sqrt\pi},\qquad
\frac{dE}{d\lambda}=\frac32\lambda-\frac{\alpha}{\sqrt\pi}=0
\quad\Rightarrow\quad \lambda=\frac{2\alpha}{3\sqrt\pi}.
\label{eq:lam}
\end{equation}
The second derivative is $3/2>0$, so this is the minimum. Substitution gives
\begin{equation}
E_{\rm G}=\frac34\,\frac{4\alpha^2}{9\pi}-\frac{\alpha}{\sqrt\pi}\,\frac{2\alpha}{3\sqrt\pi}
=\frac{\alpha^2}{3\pi}-\frac{2\alpha^2}{3\pi}
=-\frac{\alpha^2}{3\pi}.
\label{eq:main}
\end{equation}
Confinement costs an energy proportional to $\lambda^2$, while the polarisation gain grows only as $\lambda$. A finite radius results, and it shrinks as $1/\alpha$.

\subsection{How good is the Gaussian within the functional?}

Replace any $\psi(\mathbf r)$ by $s^{3/2}\psi(s\mathbf r)$. The norm is unchanged and $E$ becomes $s^2T-sW$. At a minimum the derivative at $s=1$ vanishes, so
\begin{equation}
W=2T,\qquad E=-T .
\label{eq:virial}
\end{equation}
Minimising over $s$ for a fixed shape gives $-W^2/(4T)$. Because $W\propto\alpha$, the minimum of the functional is $-C\alpha^2$ with a pure number $C$. The Gaussian shows that $C\ge1/(3\pi)=0.1061$.

To find $C$, vary a real $\psi$ at fixed norm with multiplier $\mu$. With $\Phi(\mathbf r)=\int\rho(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r'$, the density enters $W$ twice, and the stationarity condition is
\begin{equation}
-\tfrac12\nabla^2\psi-\sqrt2\,\alpha\,\Phi\,\psi=\mu\psi .
\label{eq:euler}
\end{equation}
Multiplying by $\psi$ and integrating gives $\mu=T-2W$, which by \eqref{eq:virial} equals $-3T=3E$. Iterating \eqref{eq:euler} to self-consistency on a radial grid gives $C=0.1085$. The Gaussian binding is 2.2\,\% smaller than this unrestricted value. Thus $-\alpha^2/(3\pi)$ is the best Gaussian energy, not the minimum of the functional.

\subsection{Where the product state fails}

In the product state the phonons respond to the average density and not to the momentary position of the electron. To let part of the cloud follow the electron, apply
\begin{equation}
S=\exp\Big(-ia\sum_{\mathbf k}\mathbf k\cdot\mathbf r\,a_{\mathbf k}^\dagger a_{\mathbf k}\Big),
\qquad 0\le a\le1 ,
\end{equation}
to a product of the Gaussian \eqref{eq:gauss} and coherent phonons of amplitudes $f_{\mathbf k}$. Here $a$ without a subscript is a number. Since $S^\dagger\mathbf pS=\mathbf p-a\mathbf P$, with $\mathbf P=\sum\mathbf k\,a_{\mathbf k}^\dagger a_{\mathbf k}$, and $S^\dagger a_{\mathbf k}S=a_{\mathbf k}e^{-ia\mathbf k\cdot\mathbf r}$,
\begin{equation}
S^\dagger HS=\tfrac12(\mathbf p-a\mathbf P)^2+\sum_{\mathbf k}a_{\mathbf k}^\dagger a_{\mathbf k}
+\sum_{\mathbf k}\left(V_ka_{\mathbf k}e^{i(1-a)\mathbf k\cdot\mathbf r}+\text{h.c.}\right).
\end{equation}
The cross term vanishes because $\langle\mathbf p\rangle=0$ for real $\psi$. In a coherent state the phonon number has variance $|f_{\mathbf k}|^2$, so $\langle P^2\rangle=\sum k^2|f_{\mathbf k}|^2+|\sum\mathbf k|f_{\mathbf k}|^2|^2$. The last term is zero when $|f_{\mathbf k}|$ depends on $k$ alone. Each mode then contributes
\begin{equation}
\left(1+\tfrac12a^2k^2\right)|f_{\mathbf k}|^2+2\,\mathrm{Re}\left(V_kf_{\mathbf k}\right)\rho_{(1-a)k},
\end{equation}
whose minimum over $f_{\mathbf k}$ is $-|V_k|^2\rho_{(1-a)k}^2/(1+\frac12a^2k^2)$. Summing as in \eqref{eq:Wg},
\begin{equation}
E(\lambda,a)=\frac34\lambda^2-\frac{\sqrt2\,\alpha}{\pi}\int_0^\infty\frac{e^{-bk^2}}{1+ck^2}\,dk,
\qquad b=\frac{(1-a)^2}{2\lambda^2},\quad c=\frac{a^2}{2}.
\end{equation}
Write $1/(1+ck^2)=\int_0^\infty e^{-s(1+ck^2)}ds$, do the $k$ integral, and set $t^2=s+b/c$:
\begin{equation}
\int_0^\infty\!\frac{e^{-bk^2}}{1+ck^2}dk
=\frac{\sqrt\pi}{2}\int_0^\infty\!\frac{e^{-s}\,ds}{\sqrt{b+cs}}
=\sqrt{\frac{\pi}{c}}\;e^{b/c}\!\int_{\sqrt{b/c}}^\infty\! e^{-t^2}dt
=\frac{\pi}{2\sqrt c}\,e^{b/c}\,\mathrm{erfc}\sqrt{b/c}.
\end{equation}
With $\mathrm{erfcx}(x)=e^{x^2}\mathrm{erfc}(x)$ the bound is
\begin{equation}
E(\lambda,a)=\frac34\lambda^2-\frac{\alpha}{a}\,\mathrm{erfcx}\!\left(\frac{1-a}{a\lambda}\right).
\label{eq:improved}
\end{equation}

Two limits follow. For $a\to0$ the argument is large, $\mathrm{erfcx}(x)\to1/(x\sqrt\pi)$, and \eqref{eq:lam} returns. For $a=1$, $\mathrm{erfcx}(0)=1$, and letting $\lambda\to0$ gives $-\alpha$, the extended electron of the opening paragraph. The Gaussian product lies below $-\alpha$ when $\alpha^2/(3\pi)>\alpha$, that is, for $\alpha>3\pi=9.42$. Below that coupling \eqref{eq:main} is still a bound, but a poorer one than $-\alpha$.

\subsection{Restoring units}

From \eqref{eq:alpha}, $\alpha^2\hbar\omega=(e^2/4\pi\varepsilon_0)^2m/(2\hbar^2\kappa^2)$. With the Hartree energy $E_h$, the Bohr radius $a_B$ and the free-electron mass $m_0$,
\begin{equation}
E_{\rm G}=-\frac{m}{m_0}\,\frac{E_h}{6\pi\kappa^2},\qquad
r_{\rm rms}=\sqrt{\frac32}\,\frac{l}{\lambda}=\frac{3\sqrt{3\pi}}{2}\,\kappa\,\frac{m_0}{m}\,a_B ,
\label{eq:SI}
\end{equation}
where the second result uses $l/\alpha=\sqrt2\,\kappa a_Bm_0/m$. The phonon frequency has cancelled: the lattice acts as a static dielectric. It still decides, through $\alpha$, whether the estimate is useful. A heavier carrier is more strongly coupled but also smaller, and the continuum model then comes into doubt.

\subsection{Worked example: two carriers in Ga$_2$O$_3$}

Rough typical inputs are $\varepsilon_\infty=3.6$, $\varepsilon_s=11$, one effective LO energy of 0.050\,eV and a primitive-cell volume of 0.105\,nm$^3$, whose cube root is 0.47\,nm. Then $1/\kappa=1/3.6-1/11=0.187$ and $\kappa=5.35$. The masses are $0.28\,m_0$ for a conduction electron and $10\,m_0$ for a hole, the latter only a rough representative of a very flat valence band.

\paragraph{Electron.} Equation \eqref{eq:alpha} gives $\alpha=1.63$, and \eqref{eq:main} gives $E_{\rm G}=-0.1061\times1.631^2=-0.282\,\hbar\omega$, or $-0.014$\,eV. The radius, $\sqrt{3/2}\times2.33\,\text{nm}/0.614=4.7$\,nm, is ten times the cell edge, so this trial state is consistent with the continuum assumption. The coupling is too weak, however. Minimising \eqref{eq:improved} leads to $a=1$ and the bound $-1.63\,\hbar\omega=-0.082$\,eV. The Gaussian product therefore captures at most $0.282/1.631=17\,\%$ of the model's binding, and its radius should not be taken as that of a localised electron.

\paragraph{Hole.} At fixed $\kappa$ and $\omega$, $\alpha$ scales as $\sqrt m$, so $\alpha=1.631\sqrt{10/0.28}=9.75$, just above $3\pi$. The margin is smaller than the uncertainty of the inputs: $\varepsilon_s=10$ gives $\alpha=9.27$ and an LO energy of 0.060\,eV gives $8.90$, both below $3\pi$. Now $E_{\rm G}=-0.1061\times9.748^2=-10.1\,\hbar\omega=-0.50$\,eV. The improved bound, reached at $a=0.085$, is $-10.9\,\hbar\omega=-0.54$\,eV. It also lies below the unrestricted product-state value, $-0.1085\times9.748^2=-10.3\,\hbar\omega$, so a better $\psi$ alone could not supply this gain. None of these values is close to the ground state of \eqref{eq:H}. Feynman's path-integral bound, not derived here, is $-13.0\,\hbar\omega=-0.65$\,eV at this coupling, so the Gaussian product captures at most 78\,\% of the model's binding. The coupling is just strong enough for the Gaussian product to beat $-\alpha$, but the radius is $\sqrt{3/2}\times0.390\,\text{nm}/3.666=0.13$\,nm, far below the cell edge.

Two estimates show what this does to the hole energy. First, a single phonon branch has no wavevectors beyond the Brillouin zone. A sphere of equal volume has radius $K=8.26$\,nm$^{-1}$. The other branches of a many-atom cell can carry polarisation that varies within the cell. They are left out here, so this cutoff may remove too much. Ending the integral in \eqref{eq:Wg} at $K$ multiplies $W$ by $\mathrm{erf}(K/\sqrt2\lambda)$, with $K$ and $\lambda$ in the same units. Reoptimising $\lambda$ changes the energy from $-0.50$ to $-0.34$\,eV and the radius from 0.13 to 0.24\,nm. With the same cutoff, and $K$ in units of $1/l$, the extended state ($a=1$, $\lambda\to0$) has the energy $-(2\alpha/\pi)\arctan(K/\sqrt2)\,\hbar\omega=-0.36$\,eV, so the Gaussian product no longer lies below it. For the electron neither the Gaussian energy nor its radius changes at the printed precision, but the extended-state bound moves from $-0.082$ to $-0.078$\,eV.

Second, the kinetic energy of the hole, 0.50\,eV by \eqref{eq:virial}, assumes a parabolic band without a top. A simple cubic band of the same mass and cell edge $d$ has energy $2t\sum_i(1-\cos k_id)$ with $t=\hbar^2/(2md^2)$. Its mean is $6t=0.10$\,eV and its top $12t=0.21$\,eV, so no state of this band has the kinetic energy that the Gaussian requires. The parabolic band overstates the cost of confinement, whereas the missing cutoff overstates the gain. The errors have opposite signs, and they must be taken together. A state confined to one cell of this lattice has the kinetic energy $6t=0.10$\,eV and $\rho_{\mathbf k}=1$ throughout the zone, so its gain is about $(\sqrt2\,\alpha K/\pi)\,\hbar\omega=0.71$\,eV and its energy about $-0.60$\,eV. The localised state is then again the lower one, and the ordering found with the cutoff alone holds only for the parabolic band. The single cubic band is itself a toy, since the valence band of the oxide consists of many oxygen $2p$ bands. Neither $-0.50$\,eV nor $-0.60$\,eV is a prediction for a real hole.

No choice of mass removes the conflict for these dielectric constants and this phonon energy. The coupling reaches $3\pi$ at $9.35\,m_0$, where the radius is 0.14\,nm. Since $r_{\rm rms}\propto1/m$, a radius equal to the cell edge requires $m=9.35\times0.1395/0.472=2.76\,m_0$, and there $\alpha=9.42\sqrt{2.76/9.35}=5.1$, well below $3\pi$.

\paragraph{The real material.} The light electron mass is representative of Ga$_2$O$_3$, and its intermediate coupling calls for \eqref{eq:improved} or a better method. Holes are generally understood to localise near oxygen atoms as small polarons, which requires an atomistic treatment. For them, with the mass assumed here, both the continuum and the parabolic band fail, and the one-branch cutoff used above removes about a third of the Gaussian binding. The hole mass is uncertain, and $E_{\rm G}$ is proportional to it. Mild anisotropy changes the energy little in this model: for masses in the ratio $\tfrac12:1:2$, at fixed geometric mean and $\kappa$, a Gaussian with three widths gives 0.956 of the isotropic energy. A very flat band can be far more anisotropic, and the reduction is then larger. At 300\,K the phonon occupation is 0.17, so the zero-temperature state is an approximation whose thermal correction is not calculated here. In an amorphous film, disorder can localise carriers as well, and \eqref{eq:H} leaves it out.

The numerical output lists these values to more digits than the rough material inputs justify.

\section*{Computed values}
\begin{verbatim}
Gaussian coefficient 1/(3 pi): 0.10610
unrestricted coefficient (grid): 0.1085
Gaussian shortfall: 2.2 %
alpha where Gaussian equals -alpha: 9.425
Ga2O3, rough inputs:
eps_inf 3.6, eps_static 11.0, kappa 5.351
LO phonon energy: 0.050 eV
cell volume: 0.105 nm^3, edge 0.472 nm
zone cutoff K: 8.26 1/nm
[electron] mass: 0.28 m_e
  alpha: 1.631
  length unit l: 2.333 nm
  lam: 0.614 1/l
  rms radius: 4.657 nm
  Gaussian energy: -0.282 hbar*omega
  Gaussian energy: -0.0141 eV
  bound -alpha: -1.631 hbar*omega
  improved bound: -1.631 hbar*omega
  improved bound: -0.0816 eV
  momentum share at optimum: 1.000
  zone-cut energy: -0.0141 eV
  zone-cut rms radius: 4.657 nm
  Gaussian kinetic energy: 0.0141 eV
  mean energy of cubic band: 3.6682 eV
  |Gaussian energy|/kT at 300 K: 0.55
[heavy hole] mass: 10.0 m_e
  alpha: 9.748
  length unit l: 0.390 nm
  lam: 3.666 1/l
  rms radius: 0.130 nm
  Gaussian energy: -10.082 hbar*omega
  Gaussian energy: -0.5041 eV
  bound -alpha: -9.748 hbar*omega
  improved bound: -10.879 hbar*omega
  improved bound: -0.5440 eV
  momentum share at optimum: 0.085
  zone-cut energy: -0.3412 eV
  zone-cut rms radius: 0.240 nm
  Gaussian kinetic energy: 0.5041 eV
  mean energy of cubic band: 0.1027 eV
  |Gaussian energy|/kT at 300 K: 19.50
mass where alpha = 3 pi: 9.35 m_e
rms radius at that mass: 0.139 nm
energy ratio, masses 1/2:1:2 to isotropic: 0.956
kT at 300 K: 0.0259 eV
phonon occupation at 300 K: 0.169
\end{verbatim}
